# Deferred difference correction for the radial Schrödinger equation: verification in Python

```python
"""Deferred difference correction for a radial bound state.

Result under test: starting from the three-point scheme of order 2, pass k
feeds differences delta^4 ... delta^(2k+2) of the previous iterate back as a
source, and energy and wave function then have errors of order h^(2k+2).
Hartree atomic units; r = exp(x), u(r) = sqrt(r) w(x), uniform step h in x:
  -w''/2 + [(l+1/2)^2/2 + r^2 V] w = E r^2 w,  integral r^2 w^2 dx = 1.
K is the three-point matrix of the left side, B = diag(r^2).
The smooth potential is a requirement; a kinked one is tried as a contrast.
"""
import math
import numpy as np
import sympy as sp
from scipy import constants
from scipy.linalg import eigh, toeplitz
from scipy.special import eval_genlaguerre, gammaln

L_ANG = 1
X_MIN, X_MAX = -19.5, 4.5
STEPS = (0.16, 0.08)
EXTRA_CHARGE = 2.0
SCREEN_LENGTH = 1.0
SHIFT = 2.0  # makes K + SHIFT*B positive definite for these potentials


def coulomb(r):
    return -1.0 / r


def screened(r):
    return -(1.0 + EXTRA_CHARGE * np.exp(-r / SCREEN_LENGTH)) / r


def kinked(r):
    return -1.0 / np.maximum(r, math.exp(0.5))


def series_coefficient(m):
    """Coefficient of delta^(2m) in h^2 d^2/dx^2."""
    return sp.Rational(2 * (-1) ** (m - 1) * math.factorial(m - 1) ** 2,
                       math.factorial(2 * m))


COEF = {m: float(series_coefficient(m)) for m in range(1, 6)}


def correction(w, h, top):
    """Kinetic correction from delta^4 through delta^(2*top)."""
    total = np.zeros_like(w)
    for m in range(2, top + 1):
        total += COEF[m] * np.diff(np.pad(w, m), 2 * m)
    return -total / (2 * h * h)


def grid_and_matrices(potential, h):
    count = int(round((X_MAX - X_MIN) / h)) - 1
    x = X_MIN + h * np.arange(1, count + 1)
    r = np.exp(x)
    local = (L_ANG + 0.5) ** 2 / 2 + r * r * potential(r)
    off = np.full(count - 1, -0.5 / h**2)
    k_matrix = np.diag(local + 1 / h**2) + np.diag(off, 1) + np.diag(off, -1)
    return r, local, k_matrix


def lowest_state(k_matrix, weight):
    n = len(weight)
    mu, vec = eigh(np.diag(weight), k_matrix + SHIFT * np.diag(weight),
                   subset_by_index=[n - 1, n - 1])
    return 1 / mu[0] - SHIFT, vec[:, 0]


def bordered_solve(k_matrix, weight, source, w, energy, border):
    """Newton solution of K w + source = E B w with border.w = 1."""
    n = len(w)
    jac = np.zeros((n + 1, n + 1))
    for _ in range(4):
        jac[:n, :n] = k_matrix - energy * np.diag(weight)
        jac[:n, n] = -weight * w
        jac[n, :n] = border
        residual = np.append(k_matrix @ w + source - energy * weight * w,
                             border @ w - 1)
        change = np.linalg.solve(jac, -residual)
        w = w + change[:n]
        energy = energy + change[n]
    return w, energy


def deferred(potential, h, schedule):
    """Energies, waves and projected energy shifts for all passes."""
    r, _, k_matrix = grid_and_matrices(potential, h)
    weight = r * r
    energy, w = lowest_state(k_matrix, weight)
    w = w * np.sign(w[np.argmax(np.abs(w))])
    w = w / math.sqrt(h * np.sum(weight * w * w))
    w, energy = bordered_solve(k_matrix, weight, np.zeros_like(w), w, energy,
                               h * weight * w)
    w = w / math.sqrt(h * np.sum(weight * w * w))
    base = w.copy()
    border = h * weight * base
    energies, waves, shifts = [energy], [w], [0.0]
    for top in schedule:
        source = correction(w, h, top)
        shifts.append(h * (base @ source))
        w, energy = bordered_solve(k_matrix, weight, source, w, energy, border)
        energies.append(energy)
        waves.append(w)
    return r, np.array(energies), waves, np.array(shifts)


def laguerre_energy(potential, size, decay=1.2):
    """Lowest energy from a Laguerre basis, independent of differences."""
    dx = 0.01
    r = np.exp(np.arange(-20.0, 6.0, dx))
    y = 2 * decay * r
    a = 2 * L_ANG + 2
    phi, slope = [], []
    for n in range(size):
        norm = math.exp(0.5 * (gammaln(n + 1) - gammaln(n + a + 1)))
        norm *= math.sqrt(2 * decay)
        poly = eval_genlaguerre(n, a, y)
        lower = eval_genlaguerre(n - 1, a + 1, y) if n else np.zeros_like(y)
        common = norm * y**L_ANG * np.exp(-y / 2)
        phi.append(common * y * poly)
        slope.append(2 * decay * common
                     * ((L_ANG + 1 - y / 2) * poly - y * lower))
    phi, slope = np.array(phi), np.array(slope)
    measure = r * dx
    v_eff = L_ANG * (L_ANG + 1) / (2 * r * r) + potential(r)
    ham = 0.5 * (slope * measure) @ slope.T + (phi * measure * v_eff) @ phi.T
    overlap = (phi * measure) @ phi.T
    return eigh((ham + ham.T) / 2, (overlap + overlap.T) / 2,
                eigvals_only=True)[0]


def observed_order(coarse_error, fine_error):
    return np.log2(np.abs(coarse_error) / np.abs(fine_error))


# The difference series, checked on exp(x), for which delta^2 = 2 cosh(h) - 2.
hs = sp.symbols("h")
delta2 = sum(2 * hs**(2 * j) / sp.factorial(2 * j) for j in range(1, 7))
expansion = sp.Poly(sp.expand(sum(series_coefficient(m) * delta2**m
                                  for m in range(1, 6))), hs)
assert expansion.coeff_monomial(hs**2) == 1
assert all(expansion.coeff_monomial(hs**p) == 0 for p in (4, 6, 8, 10))
assert expansion.coeff_monomial(hs**12) == -series_coefficient(6)

# Independent reference energies.
assert abs(laguerre_energy(coulomb, 45) + 0.125) < 1e-11
reference = laguerre_energy(screened, 45)
basis_change = abs(reference - laguerre_energy(screened, 35))
assert basis_change < 1e-11

# Energy order for the screened model.
standard = [2, 3, 4]
expected = np.array([2, 4, 6, 8])
model = [deferred(screened, h, standard) for h in STEPS]
model_errors = [run[1] - reference for run in model]
energy_orders = observed_order(*model_errors)
assert np.all(np.abs(energy_orders - expected) < 0.5), energy_orders
for run in model:
    assert np.max(np.abs(run[1] - run[1][0] - run[3])) < 1e-11

# Wave function order for the Coulomb 2p state.
wave_errors = []
coulomb_runs = [deferred(coulomb, h, standard) for h in STEPS]
for h, (r, _, waves, _) in zip(STEPS, coulomb_runs):
    exact = r**1.5 * np.exp(-r / 2) / math.sqrt(24)
    wave_errors.append(np.array([
        np.max(np.abs(w / math.sqrt(h * np.sum(r * r * w * w)) - exact))
        for w in waves]))
wave_orders = observed_order(*wave_errors)
assert np.all(np.abs(wave_orders - expected) < 0.5), wave_orders

# Leading error of the uncorrected energy, from the exact 2p function.
rs = sp.symbols("r", positive=True)
w2p = rs**sp.Rational(3, 2) * sp.exp(-rs / 2) / sp.sqrt(24)
w2p_xx = rs * sp.diff(rs * sp.diff(w2p, rs), rs)
integrand = sp.expand(sp.simplify(w2p_xx**2 / rs * sp.exp(rs)))
curvature = sum(c * sp.factorial(p[0])
                for p, c in sp.Poly(integrand, rs).terms())
predicted = -float(curvature) / 24
measured = (coulomb_runs[1][1][0] + 0.125) / STEPS[1]**2
assert abs(measured / predicted - 1) < 0.02

# Limits of the gain: delta^4 alone, and all differences in the first pass.
only_fourth = [deferred(screened, h, [2, 2, 2])[1][3] - reference
               for h in STEPS]
order_only_fourth = observed_order(*only_fourth)
assert abs(order_only_fourth - 4) < 0.5
all_at_once = [deferred(screened, h, [5])[1][1] - reference for h in STEPS]
order_all_at_once = observed_order(*all_at_once)
assert abs(order_all_at_once - 4) < 0.5

# A kink on a grid point stops the gain.
kink_energy = [deferred(kinked, h, standard)[1][3] for h in (0.16, 0.08, 0.04)]
order_kink = observed_order(kink_energy[0] - kink_energy[1],
                            kink_energy[1] - kink_energy[2])
assert abs(order_kink - 2) < 0.5

# Repeated passes through delta^8 against the direct nine-point eigenproblem.
h0 = STEPS[0]
r0, local0, _ = grid_and_matrices(screened, h0)
stencil = np.zeros(len(r0))
stencil[:5] = [-205 / 72, 8 / 5, -1 / 5, 8 / 315, -1 / 560]
direct, _ = lowest_state(np.diag(local0) - toeplitz(stencil) / (2 * h0**2),
                         r0 * r0)
repeated = deferred(screened, h0, [4] * 60)[1][-1]
assert abs(repeated - direct) < 1e-10

hartree_ev = constants.physical_constants["Hartree energy in eV"][0]
print(f"angular momentum l: {L_ANG}")
print(f"extra core charge: {EXTRA_CHARGE:.1f} e")
print(f"screening length: {SCREEN_LENGTH:.1f} bohr")
print(f"range of x: {X_MIN} to {X_MAX}")
print(f"interior points: {len(model[0][0])} and {len(model[1][0])}")
print(f"reference energy: {reference:.11f} hartree")
print(f"reference energy: {reference * hartree_ev:.6f} eV")
print(f"change, basis 35 to 45: {basis_change:.1e} hartree")
for h, run, errors in zip(STEPS, model, model_errors):
    for k in range(4):
        print(f"h={h:.2f} pass {k}: E={run[1][k]:.11f}, "
              f"error={errors[k]:.3e} hartree")
for k in range(1, 4):
    print(f"h={STEPS[1]:.2f} pass {k} shift from E0: "
          f"{model[1][3][k]:.6e} hartree")
for k in range(4):
    print(f"pass {k} observed energy order: {energy_orders[k]:.3f}")
for k in range(4):
    print(f"2p pass {k} max w error: {wave_errors[0][k]:.2e}, "
          f"{wave_errors[1][k]:.2e} bohr^-1; order {wave_orders[k]:.3f}")
print(f"2p integral of (w'')^2: {curvature} = {float(curvature):.6f} bohr^-2")
print(f"2p predicted (E0-E)/h^2: {predicted:.6f} hartree")
print(f"2p measured (E0-E)/h^2: {measured:.6f} hartree")
print(f"order, delta^4 only, 3 passes: {order_only_fourth:.3f}")
print(f"order, through delta^10, 1 pass: {order_all_at_once:.3f}")
print(f"kink radius: {math.exp(0.5):.4f} bohr")
print(f"order with kink, 3 passes: {order_kink:.3f}")
print(f"nine-point direct energy, h=0.16: {direct:.11f} hartree")
print(f"60 repeated passes, h=0.16: {repeated:.11f} hartree")
print(f"their difference: {abs(repeated - direct):.1e} hartree")
print("finished without a failed check")
```

Printed output:

```
angular momentum l: 1
extra core charge: 2.0 e
screening length: 1.0 bohr
range of x: -19.5 to 4.5
interior points: 149 and 299
reference energy: -0.20586904273 hartree
reference energy: -5.601982 eV
change, basis 35 to 45: 2.1e-15 hartree
h=0.16 pass 0: E=-0.20622951015, error=-3.605e-04 hartree
h=0.16 pass 1: E=-0.20587111049, error=-2.068e-06 hartree
h=0.16 pass 2: E=-0.20586912675, error=-8.402e-08 hartree
h=0.16 pass 3: E=-0.20586904506, error=-2.333e-09 hartree
h=0.08 pass 0: E=-0.20595893293, error=-8.989e-05 hartree
h=0.08 pass 1: E=-0.20586917190, error=-1.292e-07 hartree
h=0.08 pass 2: E=-0.20586904406, error=-1.336e-09 hartree
h=0.08 pass 3: E=-0.20586904274, error=-9.584e-12 hartree
h=0.08 pass 1 shift from E0: 8.976103e-05 hartree
h=0.08 pass 2 shift from E0: 8.988887e-05 hartree
h=0.08 pass 3 shift from E0: 8.989019e-05 hartree
pass 0 observed energy order: 2.004
pass 1 observed energy order: 4.001
pass 2 observed energy order: 5.974
pass 3 observed energy order: 7.927
2p pass 0 max w error: 5.96e-04, 1.48e-04 bohr^-1; order 2.010
2p pass 1 max w error: 8.81e-06, 5.47e-07 bohr^-1; order 4.009
2p pass 2 max w error: 1.07e-06, 1.79e-08 bohr^-1; order 5.907
2p pass 3 max w error: 1.03e-07, 4.84e-10 bohr^-1; order 7.728
2p integral of (w'')^2: 11/64 = 0.171875 bohr^-2
2p predicted (E0-E)/h^2: -0.007161 hartree
2p measured (E0-E)/h^2: -0.007169 hartree
order, delta^4 only, 3 passes: 3.986
order, through delta^10, 1 pass: 4.014
kink radius: 1.6487 bohr
order with kink, 3 passes: 1.990
nine-point direct energy, h=0.16: -0.20586904628 hartree
60 repeated passes, h=0.16: -0.20586904628 hartree
their difference: 8.3e-16 hartree
finished without a failed check
```
